**Complex bounds on the permittivity of a lossy two-phase composite**

The program tests the statement that the arithmetic mean of the real parts is not an upper bound on the real part of the effective permittivity `eps_eff`, while their harmonic mean remains a lower bound when both are positive. The phases have permittivities `eps1`, `eps2` and fractions `f1`, `f2`; the parameter `y` is a non-negative combination of `eps1` and `eps2`. A finite-element field solution gives 1.9615 + 0.1923i for equal series layers of 1 and 1+10i, and the program asserts that this agrees with the series formula. On 40 random mirror-symmetric patterns it asserts the energy identity, the lossless bounds, the surviving lower bound, and the agreement of `y` with the field variances in the phases. All 40 patterns, drawn with strong loss contrast, exceed the arithmetic mean of the real parts, by a factor of up to 2.51. For equal amounts of 1 and 1+10i, the program asserts that a nested laminate approaches the largest allowed real part, 3.5. For the model low-k film the real part is 3.78, against an arithmetic mean of 3.39. A finite-volume solution confirms the formula for blocked ions to within 0.2 percent, and the output shows that fast ion diffusion lowers the film value to 3.22, which removes the excess.

## Numerical check

```python
"""
Result under test: real-part means do not bound Re(eps_eff) of lossy composites.
For phases eps1, eps2 with fractions f1, f2, the allowed values are
  eps_eff = f1 eps1 + f2 eps2 - f1 f2 (eps1-eps2)^2 / (f2 eps1 + f1 eps2 + y),
with y = alpha eps1 + beta eps2 and alpha, beta >= 0.
The lower real bound (harmonic mean of real parts) survives; the upper one fails.
Convention: time factor exp(-i omega t), so absorption means Im(eps) >= 0.
A finite-element field solution supplies eps_eff from its definition <D>/<E>.
"""
import numpy as np
from scipy import constants as const
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve


def solve_field(eps, hx=1.0, hy=1.0):
    """Periodic cell, unit mean field along x; bilinear rectangular elements.
    Returns eps_eff, element means of E_x, and element means of |E|^2."""
    nx, ny = eps.shape
    i, j = np.meshgrid(np.arange(nx), np.arange(ny), indexing="ij")

    def node(p, q):
        return (p % nx) * ny + q % ny

    corners = np.stack([node(i, j), node(i + 1, j),
                        node(i, j + 1), node(i + 1, j + 1)], axis=-1).reshape(-1, 4)
    slope = np.array([[1.0, -1.0], [-1.0, 1.0]])
    mass = np.array([[2.0, 1.0], [1.0, 2.0]]) / 6
    stiff = np.kron(mass * hy, slope / hx) + np.kron(slope / hy, mass * hx)
    ramp = hx * np.array([0.0, 1.0, 0.0, 1.0])
    e = eps.ravel().astype(complex)
    rows = np.repeat(corners, 4, axis=1).ravel()
    cols = np.tile(corners, (1, 4)).ravel()
    values = (e[:, None] * stiff.ravel()[None, :]).ravel()
    matrix = coo_matrix((values, (rows, cols)), shape=(nx * ny, nx * ny)).tocsc()
    load = np.zeros(nx * ny, dtype=complex)
    np.add.at(load, corners, -e[:, None] * (stiff @ ramp)[None, :])
    potential = np.zeros(nx * ny, dtype=complex)
    potential[1:] = spsolve(matrix[1:, 1:], load[1:])
    local = potential[corners] + ramp
    field_x = local @ np.array([-1.0, 1.0, -1.0, 1.0]) / (2 * hx)
    square = np.einsum("ei,ij,ej->e", local.conj(), stiff, local).real / (hx * hy)
    return np.mean(e * field_x), field_x, square


def series(e1, e2, f2):
    return 1 / ((1 - f2) / e1 + f2 / e2)


def from_y(e1, e2, f2, y):
    f1 = 1 - f2
    return f1 * e1 + f2 * e2 - f1 * f2 * (e1 - e2)**2 / (f2 * e1 + f1 * e2 + y)


# ---- headline laminate: field solution against the series formula
e1, e2 = 1.0 + 0j, 1.0 + 10j
lam = np.array([[e1] * 4] * 4 + [[e2] * 4] * 4)
lam_eff, lam_field, lam_square = solve_field(lam)
assert abs(lam_eff - series(e1, e2, 0.5)) < 1e-10
assert abs(lam_eff - (51 + 5j) / 26) < 1e-10
lam_fluct = np.mean(np.abs(lam_field - 1)**2)
assert abs(lam_eff.real - 1 - lam_fluct) < 1e-10
print("HEADLINE LAMINATE (permittivities are relative, no unit)")
print(f"series laminate, field solution: {lam_eff.real:.4f} + {lam_eff.imag:.4f}i")
print(f"mean squared field fluctuation / E0^2: {lam_fluct:.4f}")
print(f"E/E0 in phase 1:    {lam_field[0]:.4f}")
print(f"E/E0 in phase 1+10i: {lam_field[-1]:.4f}")

# ---- random mirror-symmetric patterns with random lossy phases
rng = np.random.default_rng(7)
n_patterns, n_violate, worst_ratio = 40, 0, 0.0
for trial in range(n_patterns):
    half = rng.random((12, 6)) < rng.uniform(0.25, 0.75)
    second = np.concatenate([half, half[:, ::-1]], axis=1)
    a1 = rng.uniform(1, 5) + 1j * rng.uniform(0, 2)
    a2 = rng.uniform(1, 5) + 1j * rng.uniform(10, 20)
    eps = np.where(second, a2, a1)
    eff, field, square = solve_field(eps)
    real_eff = solve_field(eps.real)[0].real
    mask = second.ravel()
    f2 = mask.mean()
    f1 = 1 - f2
    harmonic, arithmetic = 1 / np.mean(1 / eps.real), np.mean(eps.real)
    # energy identity, lossless bounds, surviving lower bound
    assert abs(eff - np.mean(eps.ravel() * square)) < 1e-8 * abs(eff)
    assert harmonic - 1e-9 <= real_eff <= arithmetic + 1e-9
    assert eff.real >= real_eff - 1e-9
    n_violate += eff.real > arithmetic
    worst_ratio = max(worst_ratio, eff.real / arithmetic)
    # y from eps_eff alone, against the field variances inside the phases
    y = f1 * f2 * (a1 - a2)**2 / (f1 * a1 + f2 * a2 - eff) - (f2 * a1 + f1 * a2)
    m1, m2 = field[~mask].mean(), field[mask].mean()
    var1 = square[~mask].mean() - abs(m1)**2
    var2 = square[mask].mean() - abs(m2)**2
    jump = abs(m1 - m2)**2
    alpha, beta = var1 / (f2 * jump), var2 / (f1 * jump)
    assert abs(y - alpha * a1 - beta * a2) < 1e-6 * abs(y)
    low, high = sorted([np.angle(a1), np.angle(a2)])
    assert low - 1e-8 <= np.angle(y) <= high + 1e-8
assert n_violate > 0
print("RANDOM PATTERNS")
print(f"patterns solved: {n_patterns}")
print(f"patterns above the arithmetic mean of real parts: {n_violate}")
print(f"largest ratio Re(eps_eff)/arithmetic mean: {worst_ratio:.3f}")

# ---- sharp maximum for phases 1 and 1+10i in equal amounts
weights = np.concatenate([[0.0], np.logspace(-3, 3, 601)])
wa, wb = np.meshgrid(weights, weights)
scan_max = from_y(e1, e2, 0.5, wa * e1 + wb * e2).real.max()
sharp_max = e1.real + 0.5 * e2.imag / 2
assert scan_max <= sharp_max + 1e-10 and sharp_max - scan_max < 1e-3


def nested_laminate(ny):
    """Columns (9 of phase 2, 1 of phase 1) fill 5/9 of the height."""
    cell = np.full((10, ny), e1)
    cell[:9, :5 * ny // 9] = e2
    return solve_field(cell, 0.1, 0.25)[0]


short_cell, long_cell = nested_laminate(36), nested_laminate(72)
# end effects scale as 1/height, so this combination removes them
nested_limit = 2 * long_cell - short_cell
assert abs(nested_limit - from_y(e1, e2, 0.5, 4 * e1)) < 1e-3
assert abs(nested_limit.real - sharp_max) < 1e-3
print("SHARP MAXIMUM, phases 1 and 1+10i, equal amounts")
print(f"formula a + f2*b/2: {sharp_max:.4f}; wedge scan: {scan_max:.4f}")
print(f"nested laminate, coarse mesh, cell height 9:  {short_cell:.4f}")
print(f"nested laminate, coarse mesh, cell height 18: {long_cell:.4f}")
print(f"nested laminate, tall-cell limit: {nested_limit:.4f}")

# ---- low-k film with a moist, strongly conducting damaged layer (assumed values)
thickness, damaged = 100.0, 30.0                # nm
k_sound, k_damaged = 2.7, 5.0
sigma_cm, frequency, temperature = 1e-6, 1e5, 300.0   # S/cm, Hz, K
omega = 2 * np.pi * frequency
sigma = 100 * sigma_cm                          # S/m
loss = sigma / (const.epsilon_0 * omega)
bohr = const.value("Bohr radius")
hartree = const.value("Hartree energy")
sigma_atomic = sigma / (const.e**2 / (const.hbar * bohr))
omega_atomic = omega * const.hbar / hartree
assert abs(4 * np.pi * sigma_atomic / omega_atomic / loss - 1) < 1e-7
f2 = damaged / thickness
f1 = 1 - f2
moist = k_damaged + 1j * loss
film_cells = np.full((10, 3), k_sound + 0j)
film_cells[:3] = moist
film = solve_field(film_cells)[0]
assert abs(film - series(k_sound, moist, f2)) < 1e-10
arithmetic = f1 * k_sound + f2 * k_damaged
harmonic = series(k_sound, k_damaged, f2)
assert film.real > arithmetic > harmonic
edge_max = max(from_y(k_sound, moist, f2, weights * edge).real.max()
               for edge in (k_sound, moist))
inside_max = from_y(k_sound, moist, f2, wa * k_sound + wb * moist).real.max()
assert inside_max <= edge_max + 1e-3 and film.real <= edge_max
false_k = f2 / (1 / film.real - f1 / k_sound)
print("LOW-K FILM")
print(f"film {thickness:.0f} nm, damaged part {damaged:.0f} nm")
print(f"frequency {frequency/1e3:.0f} kHz, temperature {temperature:.0f} K")
print(f"sound permittivity {k_sound}, damaged real part {k_damaged}")
print(f"damaged conductivity {sigma_cm:.1e} S/cm, giving eps'' = {loss:.2f}")
print(f"harmonic mean of real parts: {harmonic:.3f}")
print(f"arithmetic mean of real parts: {arithmetic:.3f}")
print(f"film permittivity: {film.real:.3f} + {film.imag:.3f}i")
print(f"film loss tangent: {film.imag/film.real:.4f}")
print(f"correct maximum of real part, any geometry: {edge_max:.3f}")
print(f"damaged-layer permittivity from lossless reading: {false_k:.1f}")


# ---- neglected effect: ions blocked at both faces of the moist layer
def blocked_formula(area):
    """area = diffusion coefficient / omega, in nm^2."""
    ratio = moist / k_damaged
    u = np.sqrt(-1j * ratio / area) * damaged / 2
    return moist / (1 + (ratio - 1) * np.tanh(u) / u)


def blocked_numeric(area, n):
    """Finite volumes for potential and ion charge; unit voltage on the layer."""
    h = damaged / n
    inner = (np.diag(np.full(n, -2.0)) + np.diag(np.ones(n - 1), 1)
             + np.diag(np.ones(n - 1), -1))
    closed, fixed = inner.copy(), inner.copy()
    closed[0, 0] = closed[-1, -1] = -1.0        # no ion flux through the faces
    fixed[0, 0] = fixed[-1, -1] = -3.0          # potential given on the faces
    closed, fixed = closed / h**2, fixed / h**2
    unit = np.eye(n)
    system = np.block([[k_damaged * fixed, unit],
                       [loss * closed, 1j * unit + area * closed]])
    right = np.zeros(2 * n, dtype=complex)
    right[0] = -k_damaged * 2 / h**2
    first_potential = np.linalg.solve(system, right)[0]
    return k_damaged * (1 - first_potential) / (h / 2) * damaged


print("NEGLECTED EFFECTS")
blocked_films, mesh_shift, layer_share = [], 0.0, 0.0
for diffusion_cm in (1e-7, 1e-6, 1e-5):         # cm^2/s
    area = diffusion_cm * 1e14 / omega          # nm^2
    layer = blocked_formula(area)
    coarse, fine = blocked_numeric(area, 200), blocked_numeric(area, 400)
    assert abs(fine - layer) < 2e-3 * abs(layer)
    mesh_shift = max(mesh_shift, abs(fine - coarse))
    total = series(k_sound, layer, f2)
    blocked_films.append(total.real)
    layer_share = max(layer_share, f2 * abs(total / layer))
    debye = np.sqrt(area * k_damaged / loss)
    print(f"ion diffusion {diffusion_cm:.0e} cm2/s: Debye length {debye:.2f} nm")
    print(f"  layer {layer:.2f}, film real part {total.real:.3f}")
assert blocked_films[0] > arithmetic > blocked_films[-1]
print(f"largest mesh shift of layer permittivity, 200 to 400: {mesh_shift:.1e}")

depth = (np.arange(20000) + 0.5) / 20000        # graded over twice the depth
graded_profile = k_sound + (moist - k_sound) * (1 - depth)
graded = 1 / (2 * f2 * np.mean(1 / graded_profile) + (1 - 2 * f2) / k_sound)
print(f"damage graded linearly over {2*damaged:.0f} nm: real part {graded.real:.3f}")
dry = series(k_sound, k_damaged + 0.1j * loss, f2)
print(f"ten times lower conductivity: real part {dry.real:.3f}")
hot, activation = 358.0, 0.5                    # K, eV
boltzmann_ev = const.k / const.e
factor = np.exp(activation / boltzmann_ev * (1 / temperature - 1 / hot))
warm = series(k_sound, k_damaged + 1j * loss * factor, f2)
print(f"at {hot:.0f} K, activation {activation} eV: conductivity x {factor:.1f}")
print(f"  real part without ion blocking {warm.real:.3f}")
signal = 25.0                                   # mV across the film
thermal = 1e3 * boltzmann_ev * temperature
print(f"signal {signal:.0f} mV: at most {signal*layer_share:.2f} mV on moist layer")
print(f"thermal voltage: {thermal:.2f} mV")
assert signal * layer_share < thermal
phase = abs(np.sqrt(moist)) * omega * thickness * 1e-9 / const.c
assert phase < 1e-6
print(f"retardation phase if the whole film were moist: {phase:.1e} rad")
print("finished without a failed check")
```

Output:

```
HEADLINE LAMINATE (permittivities are relative, no unit)
series laminate, field solution: 1.9615 + 0.1923i
mean squared field fluctuation / E0^2: 0.9615
E/E0 in phase 1:    1.9615+0.1923j
E/E0 in phase 1+10i: 0.0385-0.1923j
RANDOM PATTERNS
patterns solved: 40
patterns above the arithmetic mean of real parts: 40
largest ratio Re(eps_eff)/arithmetic mean: 2.506
SHARP MAXIMUM, phases 1 and 1+10i, equal amounts
formula a + f2*b/2: 3.5000; wedge scan: 3.5000
nested laminate, coarse mesh, cell height 9:  3.4765+2.5843j
nested laminate, coarse mesh, cell height 18: 3.4883+2.5421j
nested laminate, tall-cell limit: 3.5000+2.5000j
LOW-K FILM
film 100 nm, damaged part 30 nm
frequency 100 kHz, temperature 300 K
sound permittivity 2.7, damaged real part 5.0
damaged conductivity 1.0e-06 S/cm, giving eps'' = 17.98
harmonic mean of real parts: 3.132
arithmetic mean of real parts: 3.390
film permittivity: 3.781 + 0.222i
film loss tangent: 0.0588
correct maximum of real part, any geometry: 5.440
damaged-layer permittivity from lossless reading: 57.5
NEGLECTED EFFECTS
ion diffusion 1e-07 cm2/s: Debye length 2.10 nm
  layer 12.13+12.89j, film real part 3.684
ion diffusion 1e-06 cm2/s: Debye length 6.65 nm
  layer 10.54+2.32j, film real part 3.490
ion diffusion 1e-05 cm2/s: Debye length 21.04 nm
  layer 5.82+0.04j, film real part 3.217
largest mesh shift of layer permittivity, 200 to 400: 4.1e-03
damage graded linearly over 60 nm: real part 4.632
ten times lower conductivity: real part 3.189
at 358 K, activation 0.5 eV: conductivity x 23.0
  real part without ion blocking 3.857
signal 25 mV: at most 4.15 mV on moist layer
thermal voltage: 25.85 mV
retardation phase if the whole film were moist: 9.1e-10 rad
finished without a failed check
```
